Dear colleague,

Continuous pumping of the PL6 centre in 4H-SiC drives its ground-state spin to a ratio set by three probabilities: two for shelving and one for the return from the singlet. Here is the derivation, followed by the readout contrast that the same probabilities produce. I model PL6 as a spin-one divacancy with five levels, and the results hold under the premises listed first.

LEVELS AND PREMISES

The ground triplet has the level G₀ (mₛ = 0) and the pair G₁ (mₛ = +1 and −1 taken together). The excited triplet has E₀ and E₁ in the same sense. The fifth level, S, is a singlet. Their populations are g₀, g₁, e₀, e₁ and s, with sum 1.

(a) Light lifts Gᵢ to Eᵢ at the rate W, the same for both spin classes i = 0 and 1, and without changing mₛ. Stimulated emission is left out.
(b) Eᵢ returns to Gᵢ by emitting a photon at the rate kᵣ, the same for both classes, and crosses to S at the rate kᵢ.
(c) S decays at the rate kₛ, without a counted photon. It ends in G₀ with probability p₀ and in G₁ with probability 1 − p₀.
(d) The states mₛ = +1 and −1 have equal rates, and S feeds them equally.
(e) The charge state is fixed, spin-lattice relaxation is absent, and populations suffice: no spin coherence enters during pumping or readout.
(f) All rates are positive, and 0 < p₀ < 1.

The shelving branching of class i is the probability that an excitation ends in S instead of emitting a photon:

bᵢ = kᵢ/(kᵣ + kᵢ), so that 1 − bᵢ = kᵣ/(kᵣ + kᵢ).

By (f), both branchings lie between 0 and 1.

RATE EQUATIONS

Counting gains and losses for each level gives

(1) dg₀/dt = −W g₀ + kᵣ e₀ + p₀ kₛ s
(2) dg₁/dt = −W g₁ + kᵣ e₁ + (1 − p₀) kₛ s
(3) de₀/dt = W g₀ − (kᵣ + k₀) e₀
(4) de₁/dt = W g₁ − (kᵣ + k₁) e₁
(5) ds/dt = k₀ e₀ + k₁ e₁ − kₛ s

The right-hand sides add up to zero, so the total population is conserved. The path G₀ → E₀ → S → G₁ → E₁ → S → G₀ connects all five levels. A finite Markov process in continuous time with this property has one stationary distribution, with every population positive, and approaches it from any start.

THE STEADY STATE

Set the time derivatives to zero. Equations (3) and (4) give

(6) eᵢ = W gᵢ/(kᵣ + kᵢ).

Insert this into the first two terms of (1):

−W g₀ + kᵣ e₀ = −W g₀ [1 − kᵣ/(kᵣ + k₀)] = −W b₀ g₀.

The photon-emitting cycles bring the spin back where it started, so the loss from G₀ is the shelved part alone. The same step in (2) yields −W b₁ g₁. Hence

(7) W b₀ g₀ = p₀ kₛ s
(8) W b₁ g₁ = (1 − p₀) kₛ s

Since s is positive, (7) may be divided by (8). With the ground-state fractions nᵢ = gᵢ/(g₀ + g₁), the result is

(9) n₀/n₁ = b₁ p₀/[b₀ (1 − p₀)].

Here n₁ is the total in mₛ = +1 and −1. By (d), each of these two states holds n₁/2. Both W and kₛ have cancelled, so (9) holds at every pump rate W > 0 under the premises.

With n₀ + n₁ = 1 and the abbreviation

D = b₁ p₀ + b₀ (1 − p₀),

the separate fractions are

(10) n₀ = b₁ p₀/D and n₁ = b₀ (1 − p₀)/D.

Three equally filled spin states would have n₀/n₁ = 1/2. The pump therefore enriches mₛ = 0 when 2 b₁ p₀ > b₀ (1 − p₀). Two special cases separate the mechanisms. If the singlet returns without preference, p₀ = 1/3, the condition becomes b₁ > b₀. If shelving is equal, b₀ = b₁, it becomes p₀ > 1/3.

HOW LONG TO PUMP

Now let the pump be weak: W is much smaller than kₛ and than kᵣ + kᵢ. To leading order in W, each excitation then finishes before the next one begins. A centre in G₀ is excited at the rate W, shelved with probability b₀ and returned to G₁ with probability 1 − p₀. It thus changes class at the rate W b₀ (1 − p₀). The reverse change has the rate W b₁ p₀. Writing ν₀(t) for the transient fraction in G₀, and 1 − ν₀ for that in G₁, we have

dν₀/dt = −W b₀ (1 − p₀) ν₀ + W b₁ p₀ (1 − ν₀) = W b₁ p₀ − W D ν₀.

The solution is

(11) ν₀(t) = n₀ + [ν₀(0) − n₀] exp(−W D t).

Its limit is the n₀ of (10), and the polarisation time is τ = 1/(W D). A weaker pump lengthens τ but leaves the final ratio unchanged.

BRIGHTNESS OF EACH SPIN CLASS

In the steady state, class i emits photons at the rate kᵣ eᵢ. Equation (6) turns this into

(12) kᵣ eᵢ = W (1 − bᵢ) gᵢ.

The brightness per ground population is therefore W (1 − bᵢ).

A readout pulse starts from a prepared spin instead, so it needs its own argument. Let the excited levels and S be empty at t = 0, with ground populations g₀ and g₁, and switch on a weak pump. At fixed t, the ground populations change by terms of order W. Population returning from S is also of order W, and it can affect eᵢ only after another absorption, hence at order W². To first order, (3) and (4) thus have a constant source W gᵢ, and their solution is

eᵢ(t) = W gᵢ ∫₀ᵗ exp[−(kᵣ + kᵢ)(t − u)] du = W gᵢ {1 − exp[−(kᵣ + kᵢ) t]}/(kᵣ + kᵢ).

Multiplication by kᵣ gives the emission rate

(13) kᵣ eᵢ(t) = W (1 − bᵢ) gᵢ {1 − exp[−(kᵣ + kᵢ) t]}.

Choose a readout time with (kᵣ + kᵢ) t much larger than 1 and W t much smaller than 1. The exponential then drops out, and the prepared spin shows the same brightness factor 1 − bᵢ as in (12).

FROM BRIGHTNESS TO CONTRAST

Pump to the steady state, switch the light off, and wait until the excited levels and S have emptied. By (6), (7) and (8), these levels held populations of order W. The emptying therefore shifts the ground fractions by order W, and n₀ and n₁ from (10) remain correct to leading order. A readout pulse now gives the brightness

B = W [n₀ (1 − b₀) + n₁ (1 − b₁)].

In a second run, insert a microwave π pulse that exchanges the populations of mₛ = 0 and mₛ = +1 and leaves mₛ = −1 alone. The fraction in mₛ = 0 becomes n₁/2, and the total in mₛ = ±1 becomes n₀ + n₁/2. The brightness is then

B′ = W [(n₁/2)(1 − b₀) + (n₀ + n₁/2)(1 − b₁)].

Subtract the two, collecting the factors of 1 − b₀ and 1 − b₁:

(14) B − B′ = W (n₀ − n₁/2)(b₁ − b₀).

The signal is a product of the population difference between the two exchanged states and the difference of the shelving branchings. Define the contrast as C = (B − B′)/B. From (10),

n₀ − n₁/2 = [b₁ p₀ − b₀ (1 − p₀)/2]/D,
B/W = 1 − n₀ b₀ − n₁ b₁ = (D − b₀ b₁)/D.

The factor D cancels in the quotient, leaving

(15) C = (b₁ − b₀) [b₁ p₀ − b₀ (1 − p₀)/2]/(D − b₀ b₁).

The denominator equals b₁ p₀ (1 − b₀) + b₀ (1 − p₀)(1 − b₁), which is positive.

Two limits show what each probability does. As p₀ → 1, the ground state becomes fully polarised and

C → (b₁ − b₀)/(1 − b₀) = 1 − (1 − b₁)/(1 − b₀),

so the two brightness factors alone set the contrast. For p₀ = 1/3,

C = (b₁ − b₀)²/(b₁ + 2 b₀ − 3 b₀ b₁).

The difference b₁ − b₀ now appears twice, once for creating the polarisation and once for reading it. This contrast is positive for either sign of b₁ − b₀.

A NUMERICAL ILLUSTRATION FOR PL6

The following rates and probability are assumed parameters of the model centre, so the resulting numbers belong to the model:

kᵣ = 5 × 10⁷ s⁻¹
k₀ = 10⁷ s⁻¹
k₁ = 4 × 10⁷ s⁻¹
kₛ = 5 × 10⁶ s⁻¹
W = 5 × 10⁴ s⁻¹
p₀ = 0.5

The branchings are b₀ = 0.167 and b₁ = 0.444. Equation (9) gives n₀/n₁ = 2.67, hence n₀ = 0.727 and n₁ = 0.273. Each of the states mₛ = +1 and −1 holds 0.136.

The ratio W/kₛ is 0.0100, and W/(kᵣ + k₀) is 8.33 × 10⁻⁴, so the weak-pump formulas apply. With D = 0.306, the polarisation time is τ = 6.55 × 10⁻⁵ s. The brightness factors are 1 − b₀ = 0.833 and 1 − b₁ = 0.556, and (15) gives the contrast C = 0.217.

As a check, equations (1) to (5) can be solved without expanding in W. Take the steady state under the pump, a dark interval of 4 × 10⁻⁶ s, the π pulse in one of two runs, and a readout at t = 2 × 10⁻⁷ s after the light returns. At that time W t = 0.0100 and (kᵣ + k₀) t = 12.0, as the readout condition requires. The resulting contrast is 0.217, which agrees with (15) to within 2 percent of its value. For this model centre, the π pulse thus lowers the early readout brightness by the fraction C, and the five-level solution confirms both the polarisation and the brightness factors behind it.